# Tunnelling through a GaAs/AlGaAs barrier with position-dependent mass: test program

```python
"""
Tunnelling through one GaAs/AlGaAs barrier with the BenDaniel-Duke equation
  -(hbar^2/2) d/dz[(1/m) dpsi/dz] + [V + hbar^2 q^2/(2m)] psi = E psi.
Result under test, for lead mass m_w, barrier mass m_b, r = m_w/m_b:
  1/T = 1 + (1/4)(beta + 1/beta)^2 sinh^2(kappa d),  beta = r kappa/k,
  kappa^2 = 2 m_b (V_eff - E_z)/hbar^2,  V_eff = V0 - (1 - r) E_p,
where E_z and E_p are the longitudinal and transverse energies in the lead,
q is the conserved transverse wave vector, d the width, V0 the band offset.
At fixed E_z a heavier barrier mass lowers V_eff; at fixed E = E_z + E_p
the decay constant kappa grows with q instead.
Units inside: eV, nm, masses in free-electron masses.
"""
from functools import lru_cache
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18        # hbar^2/(2 m0), eV nm^2
COULOMB = sc.e / (4 * math.pi * sc.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm
G0 = 2 * sc.e**2 / sc.h                              # S
KB = sc.k / sc.e                                     # eV/K

# rough typical values for GaAs / Al0.3Ga0.7As
m_w, m_b, V0, d = 0.067, 0.092, 0.25, 8.0
n_cm3 = 1e18
gap_w, gap_b = 1.5, 1.9
eps_r, monolayer = 12.9, 0.283
r = m_w / m_b
n = n_cm3 * 1e-21                                    # nm^-3
kF = (3 * math.pi**2 * n)**(1 / 3)
EF = HB * kF**2 / m_w


@lru_cache(maxsize=None)
def unit_gauss(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def transmission(k2, kappa2, ratio, width):
    """Closed formula; kappa2 < 0 describes propagation above the barrier."""
    s = np.sqrt(kappa2 + 0j)
    sinh_over = np.real(np.sinh(s * width) / s)
    f = 0.5 * sinh_over * (ratio * kappa2 + k2 / ratio) / np.sqrt(k2)
    return 1 / (1 + f**2)


def closed_T(Ez, Ep, mw=m_w, mb=m_b, height=V0, width=d):
    veff = height - (1 - mw / mb) * Ep
    return transmission(mw * Ez / HB, mb * (veff - Ez) / HB, mw / mb, width)


def smooth_T(Ez, Ep, w, mw=m_w, mb=m_b):
    """Integrate the second-order equation through smooth interfaces."""
    E, q2, k = Ez + Ep, mw * Ep / HB, math.sqrt(mw * Ez / HB)

    def rhs(z, y):
        t1, t2 = math.tanh(z / w), math.tanh((z - d) / w)
        shape = (t1 - t2) / 2
        m = mw + (mb - mw) * shape
        dm = (mb - mw) * ((1 - t1**2) - (1 - t2**2)) / (2 * w)
        return [y[1], dm / m * y[1] + (m * (V0 * shape - E) / HB + q2) * y[0]]

    y = np.array([1.0 + 0j, 1j * k])
    edges = [d + 20 * w, d - 20 * w, 20 * w, -20 * w]
    for a, b in zip(edges[:-1], edges[1:]):
        sol = solve_ivp(rhs, (a, b), y, method="DOP853", rtol=1e-10, atol=1e-12)
        assert sol.success
        y = sol.y[:, -1]
    return 1 / abs((y[0] + y[1] / (1j * k)) / 2)**2


def match(Ez, Ep, s_w, s_b):
    """Linear solve with psi and psi'/s continuous: R, T, current ratio."""
    k = math.sqrt(m_w * Ez / HB)
    kap = math.sqrt(m_b * (V0 - Ez - Ep) / HB + m_w * Ep / HB)
    x = math.exp(-kap * d)
    A = np.array([[1, -1, -x, 0],
                  [-1j * k / s_w, kap / s_b, -kap * x / s_b, 0],
                  [0, x, 1, -1],
                  [0, -kap * x / s_b, kap / s_b, -1j * k / s_w]])
    refl, a, b, t = np.linalg.solve(A, np.array([-1, -1j * k / s_w, 0, 0]))
    h = math.exp(-kap * d / 2)
    psi, dpsi = (a + b) * h, kap * (b - a) * h
    inside = (np.conj(psi) * dpsi).imag / m_b
    return abs(refl)**2, abs(t)**2, inside / (k * abs(t)**2 / m_w)


# ---- transmission: smooth-interface integration against closed formula ----
Ez = 0.030
Ep = EF - Ez
T_normal, T_oblique = closed_T(Ez, 0.0), closed_T(Ez, Ep)
err = [abs(smooth_T(Ez, Ep, w) / T_oblique - 1) for w in (0.08, 0.02)]
assert err[1] < 1e-3 and err[1] < 0.5 * err[0]
num_normal, num_oblique = smooth_T(Ez, 0.0, 0.02), smooth_T(Ez, Ep, 0.02)
assert abs(num_normal / T_normal - 1) < 1e-3
assert num_oblique > 1.05 * num_normal
light = 0.050                                        # lighter barrier: reversal
light_T = [smooth_T(Ez, e, 0.02, mb=light) for e in (0.0, Ep)]
assert light_T[1] < 0.95 * light_T[0]
assert abs(light_T[1] / closed_T(Ez, Ep, mb=light) - 1) < 1e-3

# ---- matching condition and local current ----
R1, T1, J1 = match(Ez, Ep, m_w, m_b)
R2, T2, J2 = match(Ez, Ep, 1.0, 1.0)
assert abs(R1 + T1 - 1) < 1e-10 and abs(R2 + T2 - 1) < 1e-10
assert abs(T1 / T_oblique - 1) < 1e-8
assert abs(J1 - 1) < 1e-6 and abs(J2 - r) < 1e-6
assert abs(T2 / num_oblique - 1) > 0.1               # wrong matching is refuted

# ---- thick-barrier form and its slopes ----
Veff = V0 - (1 - r) * Ep
U = Veff - Ez
k, kappa = math.sqrt(m_w * Ez / HB), math.sqrt(m_b * U / HB)
beta = r * kappa / k
prefactor = 16 * r * Ez * U / (Ez + r * U)**2
T_thick = prefactor * math.exp(-2 * kappa * d)
assert abs(T_thick / num_oblique - 1) < 2e-3
g = (beta**2 - 1) / (beta**2 + 1)
slope_Ez = (1 - r) * (kappa * d + g) / U
slope_E = -r * (kappa * d + g) / U - g / Ez
h = 1e-5
fd_Ez = math.log(closed_T(Ez, Ep + h) / closed_T(Ez, Ep - h)) / (2 * h)
fd_E = math.log(closed_T(Ez - h, Ep + h) / closed_T(Ez + h, Ep - h)) / (2 * h)
assert abs(fd_Ez / slope_Ez - 1) < 2e-3 and abs(fd_E / slope_E - 1) < 2e-3

# ---- monotonic behaviour for thin and thick barriers ----
for width in (0.5, 2.0, 8.0):
    for energy in (0.01, 0.05, 0.12, 0.20):
        ep = np.linspace(0, 0.1, 41)
        assert np.all(np.diff(closed_T(energy, ep, width=width)) > 0)
        ep = np.linspace(0, 0.98 * energy, 41)
        assert np.all(np.diff(closed_T(energy - ep, ep, width=width)) < 0)
assert r**2 > 0.5
small = dict(mw=0.067, mb=0.067 / 0.4, width=0.1)    # mass ratio 0.4, thin
assert closed_T(0.18, 0.02, **small) > closed_T(0.20, 0.0, **small)


# ---- conductance per area ----
def conductance(kf2, kappa02, ratio, width=d, growth=1.0, count=60):
    """Zero-temperature G/A in S/cm^2, kappa^2 = kappa02 + growth*q^2."""
    x, w = unit_gauss(count)
    q2 = kf2 * x
    T = transmission(kf2 - q2, kappa02 + growth * q2, ratio, width)
    return G0 * 1e14 / (4 * math.pi) * kf2 * np.sum(w * T)


kap02 = m_b * (V0 - EF) / HB
G = conductance(kF**2, kap02, r)
quad_shift = abs(conductance(kF**2, kap02, r, count=20) / G - 1)
assert quad_shift < 1e-6
G_sep = conductance(kF**2, kap02, r, growth=1 / r)
G_wrong = conductance(kF**2, kap02, 1.0)
side = 1500.0                                        # explicit sum over modes
j = np.arange(-100, 101) * 2 * math.pi / side
q2 = (j[:, None]**2 + j[None, :]**2).ravel()
assert j[-1] > kF
q2 = q2[q2 < kF**2]
ep = HB * q2 / m_w
G_sum = G0 * 1e14 * np.sum(closed_T(EF - ep, ep)) / side**2
assert abs(G_sum / G - 1) < 3e-3                     # finite mode spacing
mean_Ep = np.sum(ep * closed_T(EF - ep, ep)) / np.sum(closed_T(EF - ep, ep))
assert G > G_sep


# ---- temperature at fixed electron density ----
def chemical_potential(temp):
    kt = KB * temp
    x, w = unit_gauss(800)

    def excess(mu):
        top = math.sqrt(max(mu, 0) + 40 * kt)
        s = top * x
        integral = top * np.sum(w * 2 * s**2 * expit((mu - s**2) / kt))
        return (m_w / HB)**1.5 * integral / (2 * math.pi**2) / n - 1
    return brentq(excess, -0.1, 0.2, xtol=1e-12)


def thermal_G(temp, count=800):
    kt, mu = KB * temp, chemical_potential(temp)
    lo, hi = max(0.0, mu - 30 * kt), mu + 30 * kt
    x, w = unit_gauss(count)
    y, v = unit_gauss(80)
    E = lo + (hi - lo) * x
    k2 = m_w * E / HB
    q2 = k2[:, None] * y[None, :]
    kappa2 = m_b * (V0 - E[:, None]) / HB + q2
    T = transmission(k2[:, None] - q2, kappa2, r, d)
    window = 1 / (4 * kt * np.cosh((E - mu) / (2 * kt))**2)
    part = (hi - lo) * w * window * k2 * (T @ v) * G0 * 1e14 / (4 * math.pi)
    return part.sum(), part[E > V0].sum() / part.sum(), mu


thermal = {t: thermal_G(t) for t in (4.2, 77.0, 300.0)}
assert abs(thermal[4.2][0] / G - 1) < 0.01
thermal_shift = abs(thermal_G(300.0, 400)[0] / thermal[300.0][0] - 1)
assert thermal_shift < 1e-3

# ---- nonparabolic two-band masses at the same density ----
E_np = gap_w / 2 * (math.sqrt(1 + 4 * EF / gap_w) - 1)
mw_np = m_w * (1 + E_np / gap_w)
mb_np = m_b * (1 - (V0 - E_np) / gap_b)
assert abs(mw_np * E_np / HB / kF**2 - 1) < 1e-12
r_np = mw_np / mb_np
kap_np2 = mb_np * (V0 - E_np) / HB
G_np = conductance(kF**2, kap_np2, r_np)
G_np_sep = conductance(kF**2, kap_np2, r_np, growth=1 / r_np)

# ---- rough electrostatic corrections ----
screen = math.sqrt(eps_r * 2 * EF / (3 * 4 * math.pi * COULOMB * n))
deficit = 3 * math.pi / (8 * kF)                     # hard-wall depleted length
box = 20000.0                                        # explicit subband sum
levels = np.arange(1, int(kF * box / math.pi) + 1) * math.pi / box
sheet = np.sum(kF**2 - levels**2) / (2 * math.pi)
assert abs((n * box - sheet) / (2 * n) / deficit - 1) < 0.01
bending = 4 * math.pi * COULOMB / eps_r * n * deficit * screen
terms = np.cumsum([(-1)**(i + 1) / i for i in range(1, 2002)])
image = COULOMB / eps_r * (terms[-1] + terms[-2]) / 2 / (d + 2 * screen)


def lowered(delta):
    return conductance(kF**2, m_b * (V0 - delta - EF) / HB, r) / G


thin_factor = conductance(kF**2, kap02, r, width=d - monolayer) / G

print("INPUTS (rough typical GaAs / Al0.3Ga0.7As)")
print(f"lead mass, barrier mass (m0): {m_w:.3f}, {m_b:.3f}")
print(f"mass ratio r, r^2: {r:.4f}, {r**2:.4f}")
print(f"barrier height (eV), width (nm): {V0:.3f}, {d:.1f}")
print(f"electron density (cm^-3): {n_cm3:.1e}")
print(f"hbar^2/(2 m0) (eV nm^2): {HB:.6f}")
print(f"Fermi wave vector (1/nm), Fermi energy (eV): {kF:.4f}, {EF:.5f}")
print("ONE STATE ON THE FERMI SURFACE")
print(f"E_z, E_p (eV): {Ez:.5f}, {Ep:.5f}")
print(f"barrier lowering (meV), V_eff (eV): {1e3*(V0-Veff):.3f}, {Veff:.5f}")
print(f"U = V_eff - E_z (eV): {U:.5f}")
print(f"k, kappa (1/nm): {k:.5f}, {kappa:.5f}")
print(f"beta, prefactor: {beta:.4f}, {prefactor:.4f}")
print(f"2 kappa d, exp(-2 kappa d): {2*kappa*d:.4f}, {math.exp(-2*kappa*d):.4e}")
print(f"T thick-barrier form, T closed: {T_thick:.5e}, {T_oblique:.5e}")
print(f"T smooth interfaces 0.02 nm: {num_oblique:.5e}")
print(f"relative error at 0.08, 0.02 nm: {err[0]:.1e}, {err[1]:.1e}")
print(f"T same E_z, E_p = 0: {T_normal:.5e}")
print(f"gain from E_p at fixed E_z: {T_oblique/T_normal:.4f}")
T_head = closed_T(EF, 0.0)
print(f"T same total E, normal incidence: {T_head:.5e}")
print(f"oblique/normal at fixed total E: {T_oblique/T_head:.4f}")
print(f"slopes dlnT/dE_p fixed E_z, fixed E (1/eV): {slope_Ez:.3f}, {slope_E:.3f}")
print(f"light barrier mass (m0), T(E_p)/T(0): {light:.3f}, {light_T[1]/light_T[0]:.4f}")
print(f"wrong matching: T, T/T_correct: {T2:.5e}, {T2/T1:.4f}")
print(f"wrong matching: R+T, barrier/lead current: {R2+T2:.6f}, {J2:.4f}")
print("CONDUCTANCE PER AREA, ZERO TEMPERATURE")
print(f"G/A full (S/cm^2), A/G (ohm cm^2): {G:.4e}, {1/G:.4e}")
print(f"G/A from mode sum (S/cm^2): {G_sum:.4e}")
print(f"quadrature shift, 20 to 60 nodes: {quad_shift:.1e}")
print(f"mean E_p of the current (meV): {1e3*mean_Ep:.2f}")
print(f"G/A without barrier transverse term (S/cm^2): {G_sep:.4e}")
print(f"full / without transverse term: {G/G_sep:.4f}")
print(f"G/A wrong matching (S/cm^2), / full: {G_wrong:.4e}, {G_wrong/G:.4f}")
print("NEGLECTED EFFECTS")
for t, (gt, share, mu) in thermal.items():
    print(f"{t:.1f} K: mu (eV), G/G(0), share E>V0: {mu:.4f}, {gt/G:.3f}, {share:.2g}")
print(f"thermal quadrature shift at 300 K: {thermal_shift:.1e}")
print(f"band gaps used, lead and barrier (eV): {gap_w:.1f}, {gap_b:.1f}")
print(f"nonparabolic masses lead, barrier (m0): {mw_np:.4f}, {mb_np:.4f}")
print(f"nonparabolic r, G/G(parabolic): {r_np:.4f}, {G_np/G:.3f}")
print(f"nonparabolic full / without transverse term: {G_np/G_np_sep:.4f}")
print(f"one monolayer thinner (nm), G factor: {monolayer:.3f}, {thin_factor:.3f}")
print(f"relative permittivity, screening length (nm): {eps_r:.1f}, {screen:.2f}")
print(f"hard-wall depleted length (nm): {deficit:.2f}")
print(f"band bending estimate (meV), G factor: {1e3*bending:.1f}, {lowered(bending):.2f}")
print(f"image lowering estimate (meV), G factor: {1e3*image:.1f}, {lowered(image):.2f}")
print("every check passed")
```

It prints:

```
INPUTS (rough typical GaAs / Al0.3Ga0.7As)
lead mass, barrier mass (m0): 0.067, 0.092
mass ratio r, r^2: 0.7283, 0.5304
barrier height (eV), width (nm): 0.250, 8.0
electron density (cm^-3): 1.0e+18
hbar^2/(2 m0) (eV nm^2): 0.038100
Fermi wave vector (1/nm), Fermi energy (eV): 0.3094, 0.05442
ONE STATE ON THE FERMI SURFACE
E_z, E_p (eV): 0.03000, 0.02442
barrier lowering (meV), V_eff (eV): 6.637, 0.24336
U = V_eff - E_z (eV): 0.21336
k, kappa (1/nm): 0.22969, 0.71778
beta, prefactor: 2.2758, 2.1702
2 kappa d, exp(-2 kappa d): 11.4845, 1.0288e-05
T thick-barrier form, T closed: 2.23281e-05, 2.23280e-05
T smooth interfaces 0.02 nm: 2.23289e-05
relative error at 0.08, 0.02 nm: 2.1e-03, 4.1e-05
T same E_z, E_p = 0: 1.83154e-05
gain from E_p at fixed E_z: 1.2191
T same total E, normal incidence: 5.37022e-05
oblique/normal at fixed total E: 0.4158
slopes dlnT/dE_p fixed E_z, fixed E (1/eV): 8.175, -44.453
light barrier mass (m0), T(E_p)/T(0): 0.050, 0.8262
wrong matching: T, T/T_correct: 1.38702e-05, 0.6212
wrong matching: R+T, barrier/lead current: 1.000000, 0.7283
CONDUCTANCE PER AREA, ZERO TEMPERATURE
G/A full (S/cm^2), A/G (ohm cm^2): 1.2992e+03, 7.6968e-04
G/A from mode sum (S/cm^2): 1.2992e+03
quadrature shift, 20 to 60 nodes: 2.2e-15
mean E_p of the current (meV): 16.37
G/A without barrier transverse term (S/cm^2): 1.1431e+03
full / without transverse term: 1.1366
G/A wrong matching (S/cm^2), / full: 8.4115e+02, 0.6474
NEGLECTED EFFECTS
4.2 K: mu (eV), G/G(0), share E>V0: 0.0544, 1.000, 0
77.0 K: mu (eV), G/G(0), share E>V0: 0.0537, 1.127, 8.9e-11
300.0 K: mu (eV), G/G(0), share E>V0: 0.0419, 8.242, 0.45
thermal quadrature shift at 300 K: 2.3e-14
band gaps used, lead and barrier (eV): 1.5, 1.9
nonparabolic masses lead, barrier (m0): 0.0693, 0.0824
nonparabolic r, G/G(parabolic): 0.8412, 1.492
nonparabolic full / without transverse term: 1.0706
one monolayer thinner (nm), G factor: 0.283, 1.493
relative permittivity, screening length (nm): 12.9, 5.09
hard-wall depleted length (nm): 3.81
band bending estimate (meV), G factor: 27.2, 2.34
image lowering estimate (meV), G factor: 4.3, 1.14
every check passed
```
